**Numerical test of Hartke's three-dimensional Poole–Frenkel enhancement**

The program tests \(H(\gamma)=1/2+[1+(\gamma-1)e^\gamma]/\gamma^2\), the emission rate relative to its zero-field value. Here \(\gamma=2\sqrt{aF}/kT\), with \(a=e/(4\pi\varepsilon_0\varepsilon_r)\) in V nm, the field \(F\) in V/nm and \(kT\) in eV. It locates the potential maximum on each downstream ray numerically, averages the resulting rates over angle, and asserts agreement with the closed form at four fields. It also asserts that the potential rises monotonically on three upstream rays, that the symbolic zero-field limit is one, and that the series and logarithmic slope are correct. The tunnelling action is tested against its parabolic and triangular limits.

## Verification by program

```python
# Result under test: Hartke's three-dimensional Poole-Frenkel enhancement
#   H(gamma) = 1/2 + [1 + (gamma - 1) exp(gamma)] / gamma^2,  H -> 1 at zero field,
# where gamma = 2 sqrt(a F) / kT, a = e/(4 pi eps0 eps_r) in V nm, F = field in V/nm,
# kT in eV. Angles are measured from the force on the electron. Downstream rays have
# their barrier lowered; upstream rays keep the zero-field rate.
# Energies are in eV and lengths in nm throughout.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9        # V nm
KB = const.k / const.e                                         # eV/K
HBAR2_OVER_ME = const.hbar**2 / (const.m_e * const.e) * 1e18   # eV nm^2

# Example inputs: rough typical values for an HfO2 gate dielectric
eps_optical, eps_static = 4.0, 20.0
trap_depth, mass = 1.2, 0.2
film_nm, temperature, field_mv = 20.0, 423.15, 0.3
breakdown_mv, phonon_ev, trap_density_cm3 = 4.0, 0.05, 1e17
kT = KB * temperature
a_opt = COULOMB / eps_optical
field = 0.1 * field_mv                                         # V/nm


def hartke(gamma):
    return 0.5 + (1 + (gamma - 1) * np.exp(gamma)) / gamma**2


def gamma_of(field_v, a, thermal):
    return 2 * np.sqrt(a * field_v) / thermal


def ray_maximum(cosine, field_v, a):
    """Numerical position and lowering of the potential maximum on a ray."""
    found = minimize_scalar(
        lambda x: a * np.exp(-x) + field_v * cosine * np.exp(x),
        bounds=(-5, 30), method="bounded", options={"xatol": 1e-9})
    return np.exp(found.x), found.fun


def gauss(n, low, high):
    x, w = np.polynomial.legendre.leggauss(n)
    return low + (high - low) * (x + 1) / 2, w * (high - low) / 2


def direct_average(field_v, a, thermal):
    """Angular average built from numerically located ray maxima."""
    t, w = gauss(40, 0, np.sqrt(np.pi / 2))
    theta = np.pi / 2 - t**2          # clusters nodes near 90 degrees
    lowering = np.array([ray_maximum(np.cos(q), field_v, a)[1] for q in theta])
    forward = 0.5 * np.sum(w * 2 * t * np.sin(theta) * np.exp(lowering / thermal))
    upstream = quad(lambda q: 0.5 * np.sin(q), np.pi / 2, np.pi)[0]
    return forward, upstream


# --- ray maxima downstream, none upstream
angles = [0, 30, 60, 85]
rays = []
for degrees in angles:
    c = np.cos(np.radians(degrees))
    r_top, drop = ray_maximum(c, field, a_opt)
    assert abs(r_top / np.sqrt(a_opt / (field * c)) - 1) < 1e-5
    assert abs(drop / (2 * np.sqrt(a_opt * field * c)) - 1) < 1e-9
    rays.append((degrees, r_top, drop, np.exp(drop / kT)))
assert all(rays[i][2] > rays[i + 1][2] for i in range(len(rays) - 1))
r_grid = np.geomspace(0.1, 1e3, 2000)
for degrees in (95, 120, 180):
    potential = -a_opt / r_grid - field * r_grid * np.cos(np.radians(degrees))
    assert np.all(np.diff(potential) > 0)

# --- closed form against the direct average, over a wide range of fields
for test_field in (0.0003, 0.003, 0.03, 0.1):
    direct = sum(direct_average(test_field, a_opt, kT))
    assert abs(direct / hartke(gamma_of(test_field, a_opt, kT)) - 1) < 1e-8

# --- zero-field limit and series
g, s = sp.symbols("g s", positive=True)
closed = sp.Rational(1, 2) + (1 + (g - 1) * sp.exp(g)) / g**2
assert sp.limit(closed, g, 0) == 1
series = sp.expand(sp.series(closed, g, 0, 5).removeO())
for n in range(1, 5):
    moment = sp.integrate(s**(n + 1), (s, 0, 1)) / sp.factorial(n)
    assert sp.simplify(series.coeff(g, n) - moment) == 0
tiny_field = 1e-9
tiny_gamma = gamma_of(tiny_field, a_opt, kT)
tiny_forward, tiny_upstream = direct_average(tiny_field, a_opt, kT)
tiny_total = tiny_forward + tiny_upstream
onset_slope = (tiny_total - 1) / tiny_gamma
assert abs(tiny_forward - 0.5) < 1e-3 and abs(tiny_upstream - 0.5) < 1e-12
assert abs(onset_slope - 1 / 3) < 1e-3

# --- high-field form and logarithmic slope
big = 40.0
big_field = (big * kT)**2 / (4 * a_opt)
big_direct = sum(direct_average(big_field, a_opt, kT))
assert abs(big_direct / (np.exp(big) * (big - 1) / big**2) - 1) < 1e-7
gamma = gamma_of(field, a_opt, kT)
enhancement = hartke(gamma)
log_slope = (np.exp(gamma) * (gamma**2 - 2 * gamma + 2) - 2) / gamma**3 / enhancement
step = 1e-3
side = [np.log(sum(direct_average(((gamma + d) * kT)**2 / (4 * a_opt), a_opt, kT)))
        for d in (-step, step)]
assert abs((side[1] - side[0]) / (2 * step) - log_slope) < 1e-5
assert log_slope < 1


# --- neglected tunnelling: semiclassical transmission at every energy
def action(energy, field_v, a, m):
    """Integral of |momentum|/hbar between the turning points."""
    energy = np.atleast_1d(energy)
    middle = -energy / (2 * field_v)
    half = np.sqrt(np.maximum(energy**2 - 4 * a * field_v, 0)) / (2 * field_v)
    phi, w = gauss(80, -np.pi / 2, np.pi / 2)
    r = middle[:, None] + half[:, None] * np.sin(phi)
    total = np.sum(w * np.cos(phi)**2 / np.sqrt(r), axis=1)
    return np.sqrt(2 * m * field_v / HBAR2_OVER_ME) * half**2 * total


def barrier_quantum(field_v, a, m):
    """hbar times the frequency of the inverted parabola at the ray maximum."""
    r_top = np.sqrt(a / field_v)
    return np.sqrt(HBAR2_OVER_ME / m * 2 * a / r_top**3)


def tunnel_factor(field_v, a, m, thermal):
    """Thermal flux with transmission, over the classical flux, on one ray."""
    top = -2 * np.sqrt(a * field_v)
    x, w = gauss(200, 0, 1)
    span = trap_depth + top
    below = span * x**3
    exponent = below / thermal - np.logaddexp(0, 2 * action(top - below, field_v, a, m))
    under = np.sum(w * 3 * span * x**2 * np.exp(exponent)) / thermal
    above = 40 * thermal * x**3
    loss = np.logaddexp(0, -2 * np.pi * above / barrier_quantum(field_v, a, m))
    over = np.sum(w * 120 * thermal * x**2 * np.exp(-above / thermal - loss)) / thermal
    return under + over


def with_tunnelling(field_v, a, m, thermal):
    root_cos, w = gauss(40, 0, 1)
    factors = np.array([tunnel_factor(field_v * q**2, a, m, thermal) for q in root_cos])
    gam = gamma_of(field_v, a, thermal)
    return 0.5 + np.sum(w * root_cos * np.exp(gam * root_cos) * factors)


top_energy = -2 * np.sqrt(a_opt * field)
near = 1e-5
parabolic = np.pi * near / barrier_quantum(field, a_opt, mass)
assert abs(action(top_energy - near, field, a_opt, mass)[0] / parabolic - 1) < 1e-3
triangular = 2 / 3 * np.sqrt(2 * mass / HBAR2_OVER_ME) / field
assert abs(action(-1.0, field, 1e-9, mass)[0] / triangular - 1) < 1e-4
assert abs(with_tunnelling(field, a_opt, 1e4, kT) / enhancement - 1) < 1e-2

# --- other neglected effects
gamma_static = gamma_of(field, COULOMB / eps_static, kT)
speed = np.sqrt(const.k * temperature / (mass * const.m_e))
transit_fs = rays[0][1] * 1e-9 / speed * 1e15
phonon_fs = const.h / (phonon_ev * const.e) * 1e15
spacing = trap_density_cm3**(-1 / 3) * 1e7
neighbour_drop = 4 * a_opt / spacing
between = np.linspace(0.01, 0.99, 9801) * spacing
pair_top = np.max(-a_opt / between - a_opt / (spacing - between))
assert abs(pair_top / -neighbour_drop - 1) < 1e-6
field_depth_mv = 10 * trap_depth**2 / (4 * a_opt)
assert abs(ray_maximum(1.0, field_depth_mv / 10, a_opt)[1] - trap_depth) < 1e-8
tunnelled = with_tunnelling(field, a_opt, mass, kT)
kT_room = KB * 300.0
room = hartke(gamma_of(field, a_opt, kT_room))
room_tunnelled = with_tunnelling(field, a_opt, mass, kT_room)

print("INPUTS (rough typical values, HfO2 gate dielectric)")
print(f"optical, static relative permittivity: {eps_optical:.1f}, {eps_static:.1f}")
print(f"trap depth: {trap_depth:.2f} eV; effective mass: {mass:.2f} m_e")
print(f"film: {film_nm:.0f} nm; temperature: {temperature:.2f} K")
print(f"field: {field_mv:.2f} MV/cm = {field:.3f} V/nm")
print(f"film voltage: {field * film_nm:.2f} V")
print(f"kT: {kT:.5f} eV; Coulomb constant a: {a_opt:.4f} V nm")
print("RAYS: angle deg, maximum at nm, lowering eV, rate factor")
for degrees, r_top, drop, factor in rays:
    print(f"  {degrees:2d}  {r_top:7.3f}  {drop:.4f}  {factor:9.3f}")
print("RESULT")
print(f"gamma: {gamma:.4f}")
print(f"downstream part of H: {enhancement - 0.5:.3f}")
print(f"three-dimensional enhancement H: {enhancement:.3f}")
print(f"direct angular average: {sum(direct_average(field, a_opt, kT)):.3f}")
print(f"one-dimensional factor exp(gamma): {np.exp(gamma):.2f}")
print(f"ratio exp(gamma)/H: {np.exp(gamma) / enhancement:.3f}")
print(f"upstream share of emission: {50 / enhancement:.3f} %")
print(f"slope d ln H/d gamma: {log_slope:.4f}")
print(f"apparent permittivity from 1D reading: {eps_optical / log_slope**2:.3f}")
print("ZERO-FIELD CHECK")
print(f"gamma: {tiny_gamma:.3e}; H by direct average: {tiny_total:.7f}")
print(f"downstream, upstream: {tiny_forward:.6f}, {tiny_upstream:.6f}")
print(f"(H-1)/gamma: {onset_slope:.5f}")
print(f"TABLE at {temperature:.2f} K: MV/cm, gamma, exp(gamma), H, H+tunnelling")
for f_mv in (0.001, 0.01, 0.1, 0.3, 1.0):
    f = 0.1 * f_mv
    gam = gamma_of(f, a_opt, kT)
    print(f"  {f_mv:5.3f} {gam:8.4f} {np.exp(gam):11.4g} {hartke(gam):10.4g}"
          f" {with_tunnelling(f, a_opt, mass, kT):10.4g}")
print("NEGLECTED EFFECTS at the example field")
print(f"barrier-top quantum: {barrier_quantum(field, a_opt, mass):.4f} eV")
print(f"H with tunnelling: {tunnelled:.2f}; ratio to H: {tunnelled / enhancement:.3f}")
print(f"300 K: H {room:.1f}, with tunnelling {room_tunnelled:.1f},"
      f" ratio {room_tunnelled / room:.3f}")
print(f"static permittivity: gamma {gamma_static:.4f}, H {hartke(gamma_static):.3f}")
print(f"saddle distance / thermal speed sqrt(kT/m): {transit_fs:.1f} fs")
print(f"phonon energy: {phonon_ev:.3f} eV; period: {phonon_fs:.1f} fs")
print(f"charged traps: {trap_density_cm3:.1e} cm^-3; spacing: {spacing:.2f} nm")
print(f"neighbour lowering of barrier top at zero field, optical permittivity, trap-level shift excluded: {neighbour_drop:.4f} eV"
      f" = {neighbour_drop / kT:.2f} kT")
print(f"saddle distance / electrode distance: {rays[0][1] / (film_nm / 2):.3f}")
print(f"rough breakdown field: {breakdown_mv:.1f} MV/cm;"
      f" field/breakdown: {field_mv / breakdown_mv:.3f}")
print(f"field where lowering equals depth: {field_depth_mv:.2f} MV/cm")
print("OK")
```

It prints:

```
INPUTS (rough typical values, HfO2 gate dielectric)
optical, static relative permittivity: 4.0, 20.0
trap depth: 1.20 eV; effective mass: 0.20 m_e
film: 20 nm; temperature: 423.15 K
field: 0.30 MV/cm = 0.030 V/nm
film voltage: 0.60 V
kT: 0.03646 eV; Coulomb constant a: 0.3600 V nm
RAYS: angle deg, maximum at nm, lowering eV, rate factor
   0    3.464  0.2078    298.846
  30    3.722  0.1934    201.216
  60    4.899  0.1470     56.287
  85   11.734  0.0614      5.380
RESULT
gamma: 5.6999
downstream part of H: 43.262
three-dimensional enhancement H: 43.762
direct angular average: 43.762
one-dimensional factor exp(gamma): 298.85
ratio exp(gamma)/H: 6.829
upstream share of emission: 1.143 %
slope d ln H/d gamma: 0.8512
apparent permittivity from 1D reading: 5.521
ZERO-FIELD CHECK
gamma: 1.041e-03; H by direct average: 1.0003470
downstream, upstream: 0.500347, 0.500000
(H-1)/gamma: 0.33346
TABLE at 423.15 K: MV/cm, gamma, exp(gamma), H, H+tunnelling
  0.001   0.3291        1.39      1.125      1.125
  0.010   1.0407       2.831       1.53       1.53
  0.100   3.2909       26.87      6.275      6.401
  0.300   5.6999       298.8      43.76      49.96
  1.000  10.4066   3.308e+04       2874       8595
NEGLECTED EFFECTS at the example field
barrier-top quantum: 0.0812 eV
H with tunnelling: 49.96; ratio to H: 1.142
300 K: H 338.3, with tunnelling 457.2, ratio 1.351
static permittivity: gamma 2.5491, H 3.704
saddle distance / thermal speed sqrt(kT/m): 19.3 fs
phonon energy: 0.050 eV; period: 82.7 fs
charged traps: 1.0e+17 cm^-3; spacing: 21.54 nm
neighbour lowering of barrier top at zero field, optical permittivity, trap-level shift excluded: 0.0668 eV = 1.83 kT
saddle distance / electrode distance: 0.346
rough breakdown field: 4.0 MV/cm; field/breakdown: 0.075
field where lowering equals depth: 10.00 MV/cm
OK
```

For the HfO₂ example at 0.3 MV/cm and 423.15 K, the output gives \(H=43.8\), against 299 for the one-dimensional law. The semiclassical tunnelling estimate raises \(H\) to 50, while using the static permittivity lowers it to 3.7.
